**Beat period of two opposite silicon valleys**

The program examines the envelope-level result $P=\pi/k_0=a/(2f)$, where $a$ is the cubic lattice constant, $f$ the valley position as a fraction of Γ–X, and $k_0=2\pi f/a$. It asserts that the zone boundary built from the primitive lattice lies at $2\pi/a$, and that density peaks located numerically for three relative phases are $P$ apart. Further assertions cover sampling at lattice planes, the peak shift in an exponential envelope, the change of peak spacing with transverse-valley admixture, the six-valley amplitude ratio and the thermal contrast. A local empirical pseudopotential is used to assert that the valley lies between 0.78 and 0.92 of Γ–X and that the plane-averaged interference components shifted by $\pm2(2\pi/a)$ vanish. The output gives $P=0.3195$ nm for $f=0.85$ and a pseudopotential valley position of 0.853. With this pseudopotential, the plane-averaged Bloch component at $2k_0$ has magnitude 0.162, well below the value of one in the bare envelope picture; the exact figure depends strongly on the potential chosen.

## Numerical verification

```python
# Result under test: two opposite silicon valleys at +-k0, k0 = f*2*pi/a,
# give an envelope-level density beat of period P = pi/k0 = a/(2f).
# a: cubic lattice constant; f: valley position as a fraction of Gamma-X;
# b: donor envelope radius along x; r: amplitude of each transverse valley
# divided by that of each x valley; D: intervalley coupling; S: strain splitting.
# Lengths are in nm and energies in eV unless a name says otherwise.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

a = const.physical_constants["lattice parameter of silicon"][0] * 1e9
f = 0.85
x_point = 2 * np.pi / a
k0 = f * x_point
period = a / (2 * f)


def find_peaks(density, low, high):
    """Locate interior maxima directly from a density function."""
    x = np.linspace(low, high, 6001)
    y = density(x)
    inside = np.where((y[1:-1] > y[:-2]) & (y[1:-1] >= y[2:]))[0] + 1
    return np.array([
        minimize_scalar(lambda t: -density(t), bounds=(x[i - 1], x[i + 1]),
                        method="bounded", options={"xatol": 1e-11}).x
        for i in inside])


# Zone boundary from the primitive fcc lattice and its bisecting planes.
primitive = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
vectors = [np.array(n) @ reciprocal
           for n in itertools.product(range(-3, 4), repeat=3)]
boundary = min(g @ g / (2 * g[0]) for g in vectors if g[0] > 1e-8)
assert abs(boundary - x_point) < 1e-10

# Beat period from the squared sum of two waves, for several phases.
for phase in (0.0, 0.7, 2.1):
    def two_wave_density(x, phase=phase):
        wave = np.exp(1j*k0*x) + np.exp(1j*phase - 1j*k0*x)
        return np.abs(wave)**2 / 2
    peaks = find_peaks(two_wave_density, 0.03, 3.03)
    assert len(peaks) >= 8
    assert np.allclose(np.diff(peaks), period, atol=1e-6)
measured_period = np.mean(np.diff(peaks))

# Apparent period when only equivalent lattice planes are sampled.
alias_period = a / (2 * (1 - f))
sites = np.arange(40) * a / 2
site_density = np.abs(np.exp(1j*k0*sites) + np.exp(-1j*k0*sites))**2 / 2
assert np.allclose(site_density, 1 + np.cos(2*np.pi*sites/alias_period))

# Exponential donor envelope.
b = 1.4
shift = np.arctan(1 / (k0*b)) / k0
donor_peaks = find_peaks(
    lambda x: np.exp(-2*np.abs(x)/b)*np.cos(k0*x)**2, 0.1, 2.1)
expected = np.arange(1, len(donor_peaks)+1)*period - shift
assert len(donor_peaks) >= 5
assert np.allclose(donor_peaks, expected, atol=1e-6)

# Transverse-valley admixture: peak spacing on either side of r = 1/2.
for ratio, spacing in ((0.45, period), (0.55, 2*period), (1.0, 2*period)):
    peaks = find_peaks(lambda x: (np.cos(k0*x)+2*ratio)**2, 0.03, 3.03)
    assert len(peaks) >= 4
    assert np.allclose(np.diff(peaks), spacing, atol=1e-6)

# Strain and a six-valley model with equal intervalley couplings.
strain_parallel = 0.01
elastic_ratio = 0.39
strain_normal = -2 * elastic_ratio * strain_parallel
deformation_potential = 9.0
S = deformation_potential * (strain_parallel - strain_normal)
valley_orbit_gap = 0.012
D = valley_orbit_gap / 6


def valley_hamiltonian(splitting):
    return (np.diag([0, 0] + [splitting]*4)
            - D*(np.ones((6, 6)) - np.eye(6)))


def ratio_formula(splitting):
    linear = splitting - 2*D
    return (-linear + np.sqrt(linear**2 + 32*D**2)) / (8*D)


free_energies, free_states = np.linalg.eigh(valley_hamiltonian(0))
assert abs(free_energies[1]-free_energies[0]-valley_orbit_gap) < 1e-12
assert np.allclose(free_states[:, 0]/free_states[0, 0], 1)
energies, states = np.linalg.eigh(valley_hamiltonian(S))
r = states[2, 0] / states[0, 0]
assert abs(r - ratio_formula(S)) < 1e-10
assert 0 < r < 0.5
odd = np.array([1, -1, 0, 0, 0, 0]) / np.sqrt(2)
assert abs(abs(odd @ states[:, 1]) - 1) < 1e-10
delta = energies[1] - energies[0]
height_ratio = ((1 + 2*r) / (1 - 2*r))**2

# Thermal mixture of the even and odd two-valley states.
x = np.linspace(0, period, 2001)
contrasts = {}
for temperature in (4.0, 300.0):
    kT = const.k * temperature / const.e
    weight = np.exp(-delta/kT)
    mixture = (2*np.cos(k0*x)**2 + weight*2*np.sin(k0*x)**2)/(1+weight)
    contrast = (mixture.max()-mixture.min())/(mixture.max()+mixture.min())
    assert abs(contrast - np.tanh(delta/(2*kT))) < 1e-6
    contrasts[temperature] = contrast

# Local empirical pseudopotential, with the origin at a bond centre.
G = np.array([g for g in itertools.product(range(-4, 5), repeat=3)
              if len({n % 2 for n in g}) == 1 and sum(n*n for n in g) <= 20])
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
form_factors = {3: -0.21, 8: 0.04, 11: 0.08}
difference = G[:, None, :] - G[None, :, :]
norm = np.sum(difference**2, axis=2)
potential = np.zeros(norm.shape)
for square, value in form_factors.items():
    potential[norm == square] = value * rydberg
potential *= np.cos(np.pi*np.sum(difference, axis=2)/4)
kinetic_unit = (const.hbar*x_point*1e9)**2/(2*const.m_e*const.e)


def bloch_state(fraction):
    kinetic = kinetic_unit*np.sum((G+np.array([fraction, 0, 0]))**2, axis=1)
    band_energies, coefficients = np.linalg.eigh(potential+np.diag(kinetic))
    return band_energies[4], coefficients[:, 4]


minimum = minimize_scalar(lambda q: bloch_state(q)[0],
                          bounds=(0.65, 0.99), method="bounded")
assert 0.78 < minimum.x < 0.92
coefficients = bloch_state(f)[1]
lookup = {tuple(g): c for g, c in zip(G, coefficients)}
axis = np.arange(16)/16
points = np.array(list(itertools.product(axis, repeat=3)))
periodic_part = np.exp(2j*np.pi*(points @ G.T)) @ coefficients
components = {}
for n in (-4, -2, 0, 2, 4):
    direct = np.mean(periodic_part**2*np.exp(-2j*np.pi*n*points[:, 0]))
    convolution = sum(c*lookup.get((n-g[0], -g[1], -g[2]), 0)
                      for g, c in lookup.items())
    assert abs(direct-convolution) < 1e-10
    components[n] = direct.real
assert max(abs(components[-2]), abs(components[2])) < 1e-8
assert abs(components[0]) > 0.01

strained_period = period*(1+strain_normal)
expansion_coefficient = 2.6e-6
cooling_bound = expansion_coefficient*296

print(f"Silicon lattice constant a: {a:.6f} nm")
print(f"Valley fraction f: {f:.2f}")
print(f"Zone boundary X: {boundary:.4f} nm^-1")
print(f"Valley wave number k0: {k0:.4f} nm^-1")
print(f"Valley separation 2k0: {2*k0:.4f} nm^-1")
print(f"Beat period from formula: {period:.5f} nm")
print(f"Beat period from density peaks: {measured_period:.5f} nm")
print(f"Main result in metres: {period*1e-9:.4e} m")
print(f"Single-wave period 2pi/k0: {2*period:.5f} nm")
print(f"Apparent period at lattice planes: {alias_period:.4f} nm")
print(f"Period for f=0.84: {a/(2*0.84):.5f} nm")
print(f"Period for f=0.86: {a/(2*0.86):.5f} nm")
print(f"Rough donor radius b along x: {b:.2f} nm")
print(f"Inward peak shift: {shift:.5f} nm")
print(f"Peak shift / period: {100*shift/period:.2f} %")
print(f"First off-centre peak: {donor_peaks[0]:.5f} nm")
print(f"Second off-centre peak: {donor_peaks[1]:.5f} nm")
print(f"In-plane strain: {100*strain_parallel:.2f} %")
print(f"Elastic ratio C12/C11: {elastic_ratio:.2f}")
print(f"Normal strain: {100*strain_normal:.2f} %")
print(f"Period with strained lattice, fixed f: {strained_period:.5f} nm")
print(f"Deformation potential: {deformation_potential:.1f} eV")
print(f"Strain splitting S: {1000*S:.1f} meV")
print(f"Unstrained valley-orbit gap: {1000*valley_orbit_gap:.1f} meV")
print(f"Intervalley coupling D: {1000*D:.2f} meV")
print(f"Transverse/x valley amplitude r: {r:.5f}")
print(f"Unstrained amplitude ratio: {ratio_formula(0):.3f}")
print(f"Alternating peak-height ratio: {height_ratio:.3f}")
print(f"Even-odd splitting delta: {1000*delta:.3f} meV")
for temperature, contrast in contrasts.items():
    print(f"Two-level contrast at {temperature:.0f} K: {contrast:.5f}")
print(f"Rough expansion coefficient: {expansion_coefficient:.1e} K^-1")
print(f"Cooling contraction, upper estimate: {100*cooling_bound:.3f} %")
print(f"Pseudopotential plane waves: {len(G)}")
print(f"Pseudopotential valley fraction: {minimum.x:.4f}")
for n in (-4, -2, 0, 2, 4):
    value = components[n] if abs(components[n]) > 1e-10 else 0.0
    print(f"Bloch component at {(2*f+n):+.1f}(2pi/a): {value:.5f}")
print(f"Period of -2.3(2pi/a) component: {a/abs(2*f-4):.5f} nm")
print("success")
```

Printed output:

```
Silicon lattice constant a: 0.543102 nm
Valley fraction f: 0.85
Zone boundary X: 11.5691 nm^-1
Valley wave number k0: 9.8337 nm^-1
Valley separation 2k0: 19.6674 nm^-1
Beat period from formula: 0.31947 nm
Beat period from density peaks: 0.31947 nm
Main result in metres: 3.1947e-10 m
Single-wave period 2pi/k0: 0.63894 nm
Apparent period at lattice planes: 1.8103 nm
Period for f=0.84: 0.32328 nm
Period for f=0.86: 0.31576 nm
Rough donor radius b along x: 1.40 nm
Inward peak shift: 0.00737 nm
Peak shift / period: 2.31 %
First off-centre peak: 0.31210 nm
Second off-centre peak: 0.63157 nm
In-plane strain: 1.00 %
Elastic ratio C12/C11: 0.39
Normal strain: -0.78 %
Period with strained lattice, fixed f: 0.31698 nm
Deformation potential: 9.0 eV
Strain splitting S: 160.2 meV
Unstrained valley-orbit gap: 12.0 meV
Intervalley coupling D: 2.00 meV
Transverse/x valley amplitude r: 0.02557
Unstrained amplitude ratio: 1.000
Alternating peak-height ratio: 1.227
Even-odd splitting delta: 4.205 meV
Two-level contrast at 4 K: 0.99999
Two-level contrast at 300 K: 0.08114
Rough expansion coefficient: 2.6e-06 K^-1
Cooling contraction, upper estimate: 0.077 %
Pseudopotential plane waves: 113
Pseudopotential valley fraction: 0.8526
Bloch component at -2.3(2pi/a): -0.01560
Bloch component at -0.3(2pi/a): 0.00000
Bloch component at +1.7(2pi/a): -0.16187
Bloch component at +3.7(2pi/a): 0.00000
Bloch component at +5.7(2pi/a): 0.00425
Period of -2.3(2pi/a) component: 0.23613 nm
success
```
